# Density of successful nuclei in two-dimensional ferroelectric switching: a program that tests the result

```python
"""
Result under test: in two dimensions, with constant nucleation rate J (per area
and time) and constant wall speed v, the final density of successful nuclei is
    N = Gamma(4/3) (3/pi)^(1/3) (J/v)^(2/3), about 0.88 (J/v)^(2/3).
Attempts that fall in switched area are excluded from the count.
Symbols: t0 = (3/(pi J v^2))^(1/3), unswitched fraction u = exp(-(t/t0)^3).
Units: um for length, us for time (1 um/us = 1 m/s), MV/cm for field.
"""
import numpy as np
from scipy.special import gamma
from scipy.integrate import trapezoid, cumulative_trapezoid

rng = np.random.default_rng(2024)


def time_scale(J, v):
    return (3 / (np.pi * J * v**2)) ** (1 / 3)


def density_formula(J, v):
    return gamma(4 / 3) * (3 / np.pi) ** (1 / 3) * (J / v) ** (2 / 3)


def random_attempts(J, v, side):
    """Poisson attempts up to a time when switching is complete."""
    t_end = 2.6 * time_scale(J, v)
    number = rng.poisson(J * side**2 * t_end)
    return rng.uniform(0, side, (number, 2)), np.sort(rng.uniform(0, t_end, number))


def separation(a, b, side, periodic, square):
    d = np.abs(a - b)
    if periodic:
        d = np.minimum(d, side - d)
    if square:
        return np.maximum(d[..., 0], d[..., 1])
    return np.hypot(d[..., 0], d[..., 1])


def accept_by_definition(pos, times, v, side, periodic=True, square=False):
    """An attempt succeeds if no earlier successful domain covers it."""
    seeds, births = np.empty_like(pos), np.empty_like(times)
    success = np.zeros(len(times), bool)
    k = 0
    for i, t in enumerate(times):
        dist = separation(seeds[:k], pos[i], side, periodic, square)
        if not np.any(dist < v * (t - births[:k])):
            seeds[k], births[k] = pos[i], t
            success[i] = True
            k += 1
    return success


def accept_with_fictitious(pos, times, v):
    """Same question in an open pad, but every earlier attempt may cover."""
    age = times[:, None] - times[None, :]
    dx = pos[:, None, 0] - pos[None, :, 0]
    dy = pos[:, None, 1] - pos[None, :, 1]
    covered = (age > 0) & (dx**2 + dy**2 < (v * age) ** 2)
    return ~covered.any(axis=1)


def density_numeric(t, rate, speed, r_start=0.0):
    """Density of nuclei for time-dependent rate and speed, by quadrature."""
    R = cumulative_trapezoid(speed, t, initial=0)
    m0, m1, m2 = [cumulative_trapezoid(rate * R**k, t, initial=0) for k in range(3)]
    a = R + r_start
    expected_cover = np.pi * (a**2 * m0 - 2 * a * m1 + m2)
    return trapezoid(rate * np.exp(-expected_cover), t)


# ---- example parameters (round assumed or rough typical values) ----
J, v = 5.0, 2.0                 # um^-2 us^-1, um/us
pad = 10.0                      # um, side of square electrode
thickness_nm = 100.0
field = 0.3                     # MV/cm
P_r = 30.0                      # uC/cm2
act_J, act_v = 2.0, 1.0         # MV/cm, activation fields of J and v
r_nucleus = 0.005               # um
rise = 0.05                     # us
R_series = 50.0                 # ohm
heat_cap, diffusivity = 3.0, 0.01   # J/(cm3 K), cm2/s
temperature = 300.0             # K
forward_speed = 1000.0          # um/us, growth through the film

t0, N = time_scale(J, v), density_formula(J, v)

# ---- simulation from the definition for three pairs (J, v) ----
runs = 6
sim_rows = []
switch_times = []
for J_s, v_s in [(J, v), (40.0, 2.0), (5.0, 16.0)]:
    side = 48 * (v_s / J_s) ** (1 / 3)
    total = 0
    for _ in range(runs):
        pos, times = random_attempts(J_s, v_s, side)
        ok = accept_by_definition(pos, times, v_s, side)
        total += ok.sum()
        if (J_s, v_s) == (J, v):
            probes = rng.uniform(0, side, (800, 2))
            dist = separation(probes[:, None], pos[ok][None], side, True, False)
            switch_times.append((times[ok] + dist / v_s).min(axis=1))
    N_sim = total / (runs * side**2)
    sim_rows.append((J_s, v_s, N_sim, density_formula(J_s, v_s)))
    # tolerance: several standard errors of about 12000 counted nuclei
    assert abs(N_sim / density_formula(J_s, v_s) - 1) < 0.025

# ---- unswitched fraction at probe points ----
switch_times = np.concatenate(switch_times)
u_rows = []
for x in (0.5, 0.8, 1.1):
    u_sim = np.mean(switch_times > x * t0)
    u_rows.append((x, u_sim, np.exp(-x**3)))
    assert abs(u_sim - np.exp(-x**3)) < 0.03   # sampling noise near 0.01

# ---- fictitious domains never change which attempts succeed ----
compared = 0
for _ in range(10):
    pos, times = random_attempts(J, v, pad)
    strict = accept_by_definition(pos, times, v, pad, periodic=False)
    assert np.array_equal(strict, accept_with_fictitious(pos, times, v))
    compared += len(times)

# ---- quadrature against the closed form ----
t = np.linspace(0, 6 * t0, 20001)
one = np.ones_like(t)
N_quad = density_numeric(t, J * one, v * one)
assert abs(N_quad / N - 1) < 1e-5

# ---- square domains: pi replaced by 4 ----
side = 48 * (v / J) ** (1 / 3)
total = 0
for _ in range(runs):
    pos, times = random_attempts(J, v, side)
    total += accept_by_definition(pos, times, v, side, square=True).sum()
coef_square = gamma(4 / 3) * (3 / 4) ** (1 / 3)
coef_square_sim = total / (runs * side**2) / (J / v) ** (2 / 3)
assert abs(coef_square_sim / coef_square - 1) < 0.025

# ---- finite density of sites, each able to fire once ----
def density_sites(site_density):
    return density_numeric(t, J * np.exp(-J * t / site_density), v * one)


total = 0
for _ in range(runs):
    number = rng.poisson(5.0 * side**2)
    fire = np.sort(rng.exponential(5.0 / J, number))
    fire = fire[fire < 4 * t0]
    pos = rng.uniform(0, side, (len(fire), 2))
    total += accept_by_definition(pos, fire, v, side).sum()
N_sites_sim = total / (runs * side**2)
assert abs(N_sites_sim / density_sites(5.0) - 1) < 0.025

# ---- edges of the pad: no domains arrive from outside ----
age = np.linspace(0, 2.6 * t0, 1001)
R = v * age
x_edge = np.linspace(0, R[-1], 301)
local = []
for x in x_edge:
    ratio = np.ones_like(R)
    np.divide(x, R, out=ratio, where=R > x)
    missing = R**2 * np.arccos(ratio) - x * np.sqrt(np.maximum(R**2 - x**2, 0))
    missing[R <= x] = 0
    cover = J * cumulative_trapezoid(np.pi * R**2 - missing, age, initial=0)
    local.append(trapezoid(J * np.exp(-cover), age))
local = np.array(local)
edge_excess = trapezoid(local - local[-1], x_edge)      # nuclei per um of edge
pad_count = N * pad**2
pad_count_edge = pad_count + 4 * pad * edge_excess
counts = []
for _ in range(600):
    pos, times = random_attempts(J, v, pad)
    counts.append(accept_with_fictitious(pos, times, v).sum())
counts = np.array(counts)
count_error = counts.std(ddof=1) / np.sqrt(len(counts))
assert abs(counts.mean() - pad_count_edge) < 4 * count_error
assert counts.mean() - pad_count > 3 * count_error

# ---- other neglected effects ----
N_radius = density_numeric(t, J * one, v * one, r_nucleus)
t_r = np.linspace(0, rise + 6 * t0, 20001)
E_t = field * np.clip(t_r / rise, 1e-2, 1)
N_rise = density_numeric(t_r, J * np.exp(-act_J * (1 / E_t - 1 / field)),
                         v * np.exp(-act_v * (1 / E_t - 1 / field)))


def density_at_field(E):
    change = 1 / E - 1 / field
    return density_formula(J * np.exp(-act_J * change), v * np.exp(-act_v * change))


N_low_field = density_at_field(0.95 * field)
voltage = field * 1e6 * thickness_nm * 1e-7
charge_pC = 2 * P_r * (pad * 1e-4) ** 2 * 1e6
peak_rate = np.max(-np.gradient(np.exp(-(t / t0) ** 3), t))
peak_mA = charge_pC * peak_rate * 1e-3
drop_mV = peak_mA * R_series
N_drop = density_at_field(field * (1 - drop_mV * 1e-3 / voltage))
heating = 2 * P_r * field / heat_cap
hot = temperature / (temperature + heating)
N_hot = density_formula(J * np.exp(act_J / field * (1 - hot)),
                        v * np.exp(act_v / field * (1 - hot)))
heat_time_ns = (thickness_nm * 1e-7) ** 2 / diffusivity * 1e9
t99 = t0 * np.log(100) ** (1 / 3)
N99 = trapezoid(J * np.exp(-(np.linspace(0, t99, 4001) / t0) ** 3),
                np.linspace(0, t99, 4001))


def percent(value):
    return f"{100 * (value / N - 1):+.2f} %"


print(f"Gamma(4/3) = {gamma(4/3):.5f}, (3/pi)^(1/3) = {(3/np.pi)**(1/3):.5f}")
print(f"coefficient = {density_formula(1, 1):.5f}")
print("Simulation: J (um^-2 us^-1), v (um/us), N sim, N formula (um^-2)")
for row in sim_rows:
    print("  {:.0f}, {:.0f}, {:.3f}, {:.3f}".format(*row))
print("Unswitched fraction: t/t0, simulated, formula")
for row in u_rows:
    print("  {:.1f}, {:.3f}, {:.3f}".format(*row))
print(f"attempts with same fate with/without fictitious discs: {compared}")
print(f"square domains: coefficient {coef_square:.4f}, sim {coef_square_sim:.4f}")
print(f"Example: J = {J:.1f} um^-2 us^-1, v = {v:.1f} um/us")
print(f"film {thickness_nm:.0f} nm, pad side {pad:.0f} um, field {field} MV/cm")
print(f"voltage = {voltage:.2f} V, P_r = {P_r:.0f} uC/cm2")
print(f"J/v = {J/v:.2f} um^-3, (J/v)^(2/3) = {(J/v)**(2/3):.4f} um^-2")
print(f"t0 = {t0:.4f} us")
print(f"half-switching time = {t0*np.log(2)**(1/3):.4f} us")
print(f"99 % switching time = {t99:.4f} us")
print(f"N = {N:.4f} um^-2 = {N*1e8:.3e} cm^-2")
print(f"N by quadrature = {N_quad:.4f} um^-2")
print(f"mean area per nucleus = {1/N:.4f} um2, its root = {N**-0.5:.4f} um")
print(f"attempts to 99 % switching = {J*t99:.4f} um^-2")
print(f"successful to 99 % = {N99:.4f} um^-2, wasted {100*(1-N99/(J*t99)):.1f} %")
print(f"nuclei on pad, bulk formula = {pad_count:.1f}")
print(f"nuclei on pad with edges = {pad_count_edge:.1f}")
print(f"pad simulation = {counts.mean():.1f} +- {count_error:.1f} (std. error)")
print(f"pad-to-pad standard deviation = {counts.std(ddof=1):.1f}")
print("Neglected effects, change of N:")
for n_site in (100.0, 20.0, 5.0):
    print(f"  {n_site:.0f} sites per um2: {percent(density_sites(n_site))}")
print(f"  5 sites per um2: N = {density_sites(5.0):.3f}, sim {N_sites_sim:.3f} um^-2")
print(f"  square domains: {percent(coef_square*(J/v)**(2/3))}")
print(f"  pad edges: {100*(pad_count_edge/pad_count-1):+.2f} %")
print(f"  nucleus radius {r_nucleus*1e3:.0f} nm, lower bound: {percent(N_radius)}")
print(f"  activation fields: J {act_J:.1f}, v {act_v:.1f} MV/cm")
print(f"  pulse rise {rise*1e3:.0f} ns: {percent(N_rise)}")
print(f"  field 5 % lower: {percent(N_low_field)}")
print(f"  switched charge {charge_pC:.1f} pC, peak current {peak_mA:.3f} mA")
print(f"  drop on {R_series:.0f} ohm = {drop_mV:.2f} mV: {percent(N_drop)}")
print(f"  heat capacity {heat_cap:.1f} J/(cm3 K), diffusivity {diffusivity} cm2/s")
print(f"  adiabatic heating from {temperature:.0f} K = {heating:.1f} K")
print(f"  with activation fields as 1/T: {percent(N_hot)}")
print(f"  heat leaves film in about {heat_time_ns:.0f} ns")
print(f"  forward growth at {forward_speed:.0f} um/us takes "
      f"{thickness_nm/forward_speed:.2f} ns")
print("OK")
```

It prints:

```
Gamma(4/3) = 0.89298, (3/pi)^(1/3) = 0.98475
coefficient = 0.87936
Simulation: J (um^-2 us^-1), v (um/us), N sim, N formula (um^-2)
  5, 2, 1.618, 1.620
  40, 2, 6.541, 6.479
  5, 16, 0.404, 0.405
Unswitched fraction: t/t0, simulated, formula
  0.5, 0.881, 0.882
  0.8, 0.609, 0.599
  1.1, 0.275, 0.264
attempts with same fate with/without fictitious discs: 4801
square domains: coefficient 0.8113, sim 0.8189
Example: J = 5.0 um^-2 us^-1, v = 2.0 um/us
film 100 nm, pad side 10 um, field 0.3 MV/cm
voltage = 3.00 V, P_r = 30 uC/cm2
J/v = 2.50 um^-3, (J/v)^(2/3) = 1.8420 um^-2
t0 = 0.3628 us
half-switching time = 0.3211 us
99 % switching time = 0.6036 us
N = 1.6198 um^-2 = 1.620e+08 cm^-2
N by quadrature = 1.6198 um^-2
mean area per nucleus = 0.6174 um2, its root = 0.7857 um
attempts to 99 % switching = 3.0179 um^-2
successful to 99 % = 1.6178 um^-2, wasted 46.4 %
nuclei on pad, bulk formula = 162.0
nuclei on pad with edges = 165.5
pad simulation = 165.9 +- 0.4 (std. error)
pad-to-pad standard deviation = 9.9
Neglected effects, change of N:
  100 sites per um2: -0.76 %
  20 sites per um2: -3.74 %
  5 sites per um2: -14.04 %
  5 sites per um2: N = 1.392, sim 1.395 um^-2
  square domains: -7.74 %
  pad edges: +2.15 %
  nucleus radius 5 nm, lower bound: -0.77 %
  activation fields: J 2.0, v 1.0 MV/cm
  pulse rise 50 ns: -0.01 %
  field 5 % lower: -11.04 %
  switched charge 60.0 pC, peak current 0.194 mA
  drop on 50 ohm = 9.72 mV: -0.72 %
  heat capacity 3.0 J/(cm3 K), diffusivity 0.01 cm2/s
  adiabatic heating from 300 K = 6.0 K
  with activation fields as 1/T: +4.45 %
  heat leaves film in about 10 ns
  forward growth at 1000 um/us takes 0.10 ns
OK
```
